Why a magneto-absorption fan does not extrapolate to the gap

**The belief and the result**

In a magnetic field the absorption edge of a two-dimensional semiconductor breaks up into lines that move up as the field B grows. Plotted against B they look like a fan of straight lines. The belief is that these lines, continued to B = 0, meet at the band gap, and that their slopes give the reduced mass of electron and hole.

For lines made by bound electron-hole pairs this is false. In the model defined below, the tangent to line n at any field B meets the energy axis at

E_n − B dE_n/dB = E_g − (g/2)⟨1/r⟩_n.   (1)

Here E_g is the gap, g = 1/ε is the inverse dielectric constant, r is the electron-hole distance, and the average is taken in the state of line n at that field. The intercept misses the gap by half the mean Coulomb attraction, always downwards. At strong field

E_n = E_g + N B/μ − c_n g√B + d_n μg² + O(B^(−1/2)),  N = n + 1/2,   (2)

with μ the reduced mass and c_n, d_n pure numbers. The root term bends the lines and biases both gap and mass; the constant term shifts the intercept without bending anything.

The belief tempts for good reasons. It is correct without Coulomb attraction. The bending is also hard to see: in the example below, a line that departs from straightness by 0.0002 eV between 20 and 40 T has an intercept wrong by 0.025 eV.

**From the Bethe-Salpeter equation to one radial problem**

Atomic units are used in the algebra. Without exchange and antiresonant terms, the Bethe-Salpeter equation for pair amplitudes A(k) is

[E_c(k) − E_v(k)] A(k) − ∫ d²k′/(2π)² W(k − k′) A(k′) = E A(k).

Take isotropic parabolic bands, E_c − E_v = E_g + k²/2μ with 1/μ = 1/m_e + 1/m_h, and static screening, W(q) = 2πg/q. The Fourier transform of W is g/r, so the envelope φ(r) obeys the Wannier equation with kinetic energy p²/2μ and potential −g/r.

A perpendicular field enters through the vector potential A(r) = ½B×r. The electron has charge −1 and the hole +1:

H = E_g + [p_e + A(r_e)]²/2m_e + [p_h − A(r_h)]²/2m_h − g/r.

Zeeman splitting is left out. Let r = r_e − r_h, let R be the centre of mass, and let M = m_e + m_h. Then

r_e = R + (m_h/M)r,  r_h = R − (m_e/M)r,
p_e = (m_e/M)P + p,  p_h = (m_h/M)P − p.

Write the pair state as Ψ = exp(iθ)φ(r) with θ = ½(B×r)·R. Since θ is also ½r·(R×B), its gradients are

∇_R θ = ½B×r,  ∇_r θ = −½B×R.

Moving the phase to the left adds these gradients to P and p, and P itself gives zero on φ(r). The electron bracket becomes

p − ½B×R + (m_e/M)½B×r + ½B×R + (m_h/M)½B×r = p + ½B×r.

In the same way the hole bracket becomes −p + ½B×r. The centre of mass has dropped out. The cross terms in the squares are ±(B×r)·p = ±B·L, with L = r×p, so

H = E_g + p²/2μ + ½B·L(1/m_e − 1/m_h) + B²r²/8μ − g/r.

Light of negligible in-plane momentum creates electron and hole at the same point. There θ = 0, and the amplitude is proportional to φ(0). This vanishes unless L = 0, so the bright lines are s states and the term linear in B drops out.

**Where the belief is right, and where the lines really end**

Without attraction (g = 0), B²r²/8μ equals ½μ(ω/2)²r² with ω = B/μ. This is a two-dimensional oscillator of frequency ω/2, whose s levels are (ω/2)(2n + 1). Hence

E_n = E_g + (n + 1/2)B/μ.

These lines do meet at the gap, and their slopes N/μ do give the mass.

With attraction and no field, put φ = exp(−κr)f(r) and E − E_g = −κ²/2μ. The radial equation φ″ + φ′/r + (2μg/r)φ = κ²φ, multiplied by r, becomes

r f″ + (1 − 2κr)f′ + (2μg − κ)f = 0.

For a polynomial f of degree n, the coefficient of rⁿ must vanish: −2κn + 2μg − κ = 0. This gives κ = μg/N and

E_n(B = 0) = E_g − μg²/(2N²).   (3)

Followed down to zero field, line n therefore ends on an exciton level. It also arrives there flat, because a bound state has finite ⟨r²⟩ and the leading field shift is B²⟨r²⟩/8μ. Neither the end point nor the initial slope is that of the free fan.

**The intercept of a tangent**

For a normalized s state, define three positive averages:

T = ⟨p²/2μ⟩,  D = ⟨B²r²/8μ⟩,  C = g⟨1/r⟩.

Then E_n − E_g = T + D − C. Two relations connect them.

The first is the Hellmann-Feynman theorem: the slope of an eigenvalue is the average of the derivative of H. Since ∂H/∂B = Br²/4μ for s states,

B dE_n/dB = 2D.

The second is the virial theorem. Stretch the state to sφ(sr), which stays normalized in two dimensions. Its energy relative to the gap is s²T + D/s² − sC. An eigenstate makes the energy stationary, so the derivative at s = 1 vanishes:

2T − 2D − C = 0,  or  T = D + C/2.

Inserting T gives E_n − E_g = 2D − C/2. Subtracting B dE_n/dB = 2D leaves E_g − C/2, which is equation (1). Nothing was assumed about the strength of the field. Finite-difference slopes of computed levels confirm the identity at 3, 10, 30 and 80 T.

At B = 0 equation (1) says that the binding energy is half the mean attraction, as the virial theorem requires for a 1/r potential.

**Why a fitted straight line does worse than the zero-field level**

Differentiate equation (1) with respect to B. The left side gives E′ − E′ − BE″, so

B d²E_n/dB² = (g/2) d⟨1/r⟩_n/dB.

If the field draws the pair together, so that ⟨1/r⟩ grows, the line is convex. This growth was tested for the four lowest lines of the example on a grid from 0 to 80 T; it is a numerical finding there, not a general proof.

Now fit a straight line by least squares. The residuals sum to zero and are orthogonal to B. If they changed sign only once, at B*, then their products with (B − B*) would all have one sign and could not sum to zero, as they must. So the residuals change sign at least twice, and the fitted line crosses the curve at least twice: it is a secant. A secant of a convex curve, continued beyond its crossing points, runs below the curve. Hence

fitted intercept < E_n(B = 0) < E_g.

Wherever the line is convex from zero field through the fitting window, as in the example, the gap error of a single-line fit thus exceeds the binding energy of the exciton on which that line ends.

**The strong-field shift**

At strong field the attraction is a perturbation on the Landau states. With magnetic length l = B^(−1/2) and x = r²/2l², the s states are

φ_n = exp(−x/2) L_n(x)/(√(2π) l),

where L_n is a Laguerre polynomial. Since r dr = l²dx and 1/r = 1/(l√(2x)), the dimensionless matrix elements V_mn = l⟨m|1/r|n⟩ are

V_mn = (1/√2) ∫₀^∞ x^(−1/2) e^(−x) L_m(x) L_n(x) dx.

The weight x^(−1/2)e^(−x) belongs to the associated polynomials L_k^(−1/2), so L_n should be expanded in them. The generating function is

Σ_k L_k^(α)(x) t^k = (1 − t)^(−α−1) exp[−xt/(1 − t)].

The function for α = 0 is therefore that for α = −1/2 times (1 − t)^(−1/2) = Σ_j a_j t^j, with a_0 = 1, a_1 = 1/2, a_2 = 3/8, and in general a_j = a_(j−1)(j − ½)/j. Comparing powers of t,

L_n = Σ_k a_(n−k) L_k^(−1/2),  k = 0 … n.

The L_k^(−1/2) are orthogonal under this weight, with squared norm Γ(k + ½)/k! = √π a_k. Thus

V_mn = √(π/2) Σ_k a_(m−k) a_(n−k) a_k,  k = 0 … min(m,n).

The first-order shift is −gV_nn/l = −c_n g√B with c_n = V_nn. For n = 0, c_0 = √(π/2) = 1.253. For n = 1 the sum is ¼ + ½ = ¾, and for n = 2 it is 9/64 + 8/64 + 24/64 = 41/64. The shift falls slowly with n: the fourth line still has 0.574 of the first line's shift.

In second order the squared matrix elements are g²V_mn²B and the energy denominators are (n − m)B/μ. The field cancels:

d_n μg²,  d_n = Σ_(m≠n) V_mn²/(n − m).

The first four values are −0.691, −0.175, −0.082 and −0.049. They agree with computed strong-field eigenvalues. The expansion parameter is μg/√B, the ratio of l to the exciton length 1/(μg).

Since B d√B/dB = √B/2, equation (2) gives, to the orders kept,

intercept error = −½c_n g√B + d_n μg²,
slope = N/μ − c_n g/(2√B).   (4)

The slope is too small, so the mass N/slope is too large. Going to higher field cures the mass, but makes the gap error grow.

The spacing of neighbouring lines at one field behaves differently:

E_(n+1) − E_n = B/μ + (c_n − c_(n+1))g√B + (d_(n+1) − d_n)μg².

For the lowest four lines both corrections are positive, because the lower line is pulled down more. The spacing is too large, and the mass B/spacing is too small. The sign of the mass bias thus depends on how the mass is extracted.

**A fan with a known gap**

Take round model parameters: E_g = 1.5 eV, μ = 0.05 electron masses, ε = 12. The layer has zero thickness and the bands are parabolic, so the numbers below describe the model, not a particular quantum well; the last section gives the size of both limits. The exciton length is 127 Å and μg² is 0.00945 eV. At 30 T the magnetic length is 46.8 Å, so the expansion parameter is 46.8/127 = 0.37, and the cyclotron energy B/μ is 0.0695 eV.

For the lowest line at 30 T, the terms of equation (2) relative to the gap are

0.0347 − 0.0321 − 0.0065 = −0.0039 eV.

Diagonalization gives −0.0057 eV; the difference of −0.0018 eV is the omitted remainder. For n = 3 the same sum is 0.2431 − 0.0184 − 0.0005 = 0.2242 eV, against a computed 0.2244 eV.

Now take the computed lines at eleven equally spaced fields from 20 to 40 T as noise-free data for this and all later fits; another choice of fields changes the last digits. A straight line fitted to each gives:

n = 0: gap error −0.0251 eV, mass 0.0890
n = 1: gap error −0.0128 eV, mass 0.0568
n = 2: gap error −0.0105 eV, mass 0.0532
n = 3: gap error −0.0093 eV, mass 0.0520

Masses are in electron masses. The largest departure of any line from its fit is 0.00024 eV, so apparent straightness is no evidence for the intercept. With the attraction switched off, the same fits return the input gap and mass.

The line n = 3 is instructive. Its mass is only 4% too large, and its zero-field exciton level lies a mere 0.0004 eV below the gap. Yet its intercept is wrong by 0.0093 eV. Equation (4) at 30 T accounts for this: half the root shift is −0.0092 eV and the constant is −0.0005 eV, together −0.0097 eV. A nearly correct mass does not certify the gap.

The lowest line shows what a change of field does. Its tangent misses the gap by −0.0206 eV at 10 T and by −0.0344 eV at 80 T, while the apparent mass falls from 0.148 to 0.069. At 80 T equation (4) gives −0.0328 eV for the gap error; at 10 T it gives −0.0158 eV, a poorer estimate, as expected when the expansion parameter is larger. The exact identity (1) holds at both fields.

The spacing errs the other way. Between n = 0 and n = 1 at 30 T it is

0.0788 + 0.0057 = 0.0845 eV,

so the apparent mass is 0.05 × 0.0695/0.0845 = 0.0411. The pair n = 2, 3 gives 0.0483, still too small.

One might hope that a joint fit, forcing all lines through one point with one mass, would average the errors away. For the gap it does not: the error is −0.0367 eV, larger than that of any single line. The mass comes out as 0.0465, too small, so here the spacing bias outweighs the slope bias. The reason for the poor gap can be seen at fixed field. A common fan also extrapolates in N towards N = 0. At 30 T the first two lines extrapolate to

−0.0057 − ½ × 0.0845 = −0.0480 eV

relative to the gap, and the last two, with spacing 0.0718 eV, to

0.1525 − 2.5 × 0.0718 = −0.027 eV.

The joint result lies between these values.

**What to fit instead**

The attraction has to be part of the fit. Fitting all four lines with equation (2), with E_g, μ and g free but without the constant term, gives a gap error of +0.0036 eV, a mass of 0.0493 and ε = 8.9. The gap is much better than from the straight fan, but the dielectric constant is poor: g has been distorted to make up for missing terms.

Including d_n μg², which adds no free parameter, reduces the gap error to +0.0020 eV and gives a mass of 0.0500 and ε = 11.1. As the data are noise-free and come from the same Hamiltonian, what remains is due to the truncated expansion. Where that matters, the radial equation itself should be solved at each field for each trial set of parameters. Real data add noise, which this comparison does not assess.

**Where the argument changes**

The factor ½ in equation (1) belongs to the 1/r attraction. For a general potential w(r), the stretched state has potential energy ⟨w(r/s)⟩, and stationarity gives 2T = 2D + ⟨r w′⟩. The tangent intercept is then

E_g + ⟨w + ½r w′⟩.

Because w + ½r w′ = (r²w)′/(2r), the intercept is certain to lie below the gap if r²w decreases with r at all distances. For w = −g/r it does, since r²w = −gr.

A Zeeman energy linear in B cancels in E − B dE/dB. It leaves the tangent intercept alone but changes the slope, and so the apparent mass. Nonparabolic bands, or a gap or screening that depends on field, can change the slope, curvature and intercept in other ways and lie outside the result. The first of these is not small for the upper lines. A conduction band with E(1 + αE) = k²/2m_e bends the free lines the opposite way. With α = 0.64 per eV and m_e = 0.067, of the size met in GaAs, it raises the fitted intercept of n = 3 in the example by about 0.014 eV, more than the attraction lowers it. In a real fan the net gap error of a high line can therefore have either sign.

The root law and the numbers c_n need the 1/r form at distances of order l; they do not carry over to a potential that is softened at such distances, as screening in an atomically thin layer or the finite width of a quantum well makes it. For the parameters of the example, a well 100 Å wide with infinite barriers, wider than l at 30 T, reduces the zero-field binding from 0.019 to 0.011 eV, the gap error of the n = 0 fit from −0.025 to −0.017 eV and its mass from 0.089 to 0.066; the signs remain. Softening at much shorter distances also matters. Each Landau s state has density 1/(2πl²) at r = 0, so softening the attraction within a short distance r_0 of the origin raises the level by an amount of order g r_0 B. In the energy this can rival d_n μg² even when r_0 is much smaller than l. Being linear in B at leading order, it acts like the Zeeman term: it changes the slope and the apparent mass, and largely cancels in the tangent intercept. The root law also needs two dimensions. In a bulk crystal the motion along the field stays free, so a Landau state has no finite extent in that direction and the first-order average used here does not exist in the same form. Equation (2) should not be applied there.

The numerical output below lists the 30 T energies and the straight-line fits for all four lines, and the tangents for the lowest line.

Calculated quantities

```
input gap 1.5000 eV, mass 0.0500 m_e, epsilon 12.0
exciton length epsilon/mu: 127.00 angstrom
energy unit mu g^2: 0.00945 eV
magnetic length at 30 T: 46.84 angstrom
cyclotron energy at 30 T: 0.06946 eV
n, c_n, c_n/c_0, d_n (pure numbers)
  0 1.25331 1.00000 -0.6913
  1 0.93999 0.75000 -0.1748
  2 0.80290 0.64062 -0.0823
  3 0.71968 0.57422 -0.0490
n, zero-field level minus gap (eV)
  0 -0.01890
  1 -0.00210
  2 -0.00076
  3 -0.00039
30 T: n, E-gap, free level, root shift, constant (eV)
  0 -0.00570 0.03473 -0.03211 -0.00653
  1 0.07881 0.10419 -0.02408 -0.00165
  2 0.15253 0.17365 -0.02057 -0.00078
  3 0.22436 0.24311 -0.01844 -0.00046
Line fits 20-40 T: n, gap (eV), error (eV), mass (m_e), max bend (eV)
  0 1.47493 -0.02507 0.08896 0.00024
  1 1.48717 -0.01283 0.05676 0.00024
  2 1.48951 -0.01049 0.05322 0.00020
  3 1.49075 -0.00925 0.05201 0.00018
Mass from spacing at 30 T: pair, mass (m_e)
  0-1 0.04110
  1-2 0.04712
  2-3 0.04835
Joint fits: gap (eV), error (eV), mass (m_e), epsilon
  straight fan 1.46334 -0.03666 0.04653 none
  root only 1.50364 0.00364 0.04928 8.889
  root+constant 1.50199 0.00199 0.05001 11.135
n=0 tangent: B (T), gap error, strong-field law (eV), mass (m_e)
  10 -0.02058 -0.01580 0.14816
  20 -0.02304 -0.01964 0.10314
  40 -0.02742 -0.02507 0.08098
  80 -0.03437 -0.03275 0.06915
```
